# Nucleation, growth and the transformation nose of an undercooled melt: a program that tests the result

```python
"""
Crystallization of an undercooled liquid: nucleation peak, growth peak, TTT nose.

Result under test: with driving force dG = H (1 - T/Tm), barrier
W* = 16 pi gamma^3 / (3 dG^2) and viscosity-limited jumps, the closed
nucleation formula peaks below growth exactly when W*/kT at the growth peak
exceeds a threshold of order one; the minimum of the transformation time
lies between both peaks. The formula holds for W*/kT well above one, so near
and below the threshold the order of the peaks is a property of the formula,
not a prediction for a real melt.

Symbols: Tm melting temperature (K), H heat of fusion per volume (J/m^3),
v volume per atom (m^3), a = v^(1/3), gamma interface energy (J/m^2),
viscosity eta = eta0 exp(C/(T-T0)), x = T/Tm, phi = dG v/(kT),
I nucleation rate (1/(m^3 s)), u growth speed (m/s), X crystalline fraction.
"""
import numpy as np
from scipy.constants import k as KB
from scipy.integrate import cumulative_trapezoid, trapezoid
from scipy.linalg import solve_banded
from scipy.optimize import brentq, minimize_scalar

PI = np.pi
LN2 = np.log(2.0)
BASE = dict(Tm=900.0, H=6e8, v=3e-29, gamma=0.07, eta0=1e-4, C=2000.0, T0=350.0)


def driving(T, p):
    return p["H"] * (1 - T / p["Tm"])


def barrier_kt(T, p):
    return 16 * PI * p["gamma"]**3 / (3 * driving(T, p)**2 * KB * T)


def viscosity(T, p):
    return p["eta0"] * np.exp(p["C"] / (T - p["T0"]))


def log_attach(T, p):
    return (np.log(KB * T / (3 * PI * p["v"] * p["eta0"]))
            - p["C"] / (T - p["T0"]))


def log_growth(T, p):
    phi = driving(T, p) * p["v"] / (KB * T)
    return np.log(p["v"]) / 3 + log_attach(T, p) + np.log(-np.expm1(-phi))


def log_nucleation(T, p):
    surface = p["gamma"] * p["v"]**(2 / 3) / (KB * T)
    return (np.log(2 / p["v"]) + log_attach(T, p)
            + 0.5 * np.log(surface) - barrier_kt(T, p))


def log_half_time(T, p):
    return 0.25 * (np.log(3 * LN2 / PI) - log_nucleation(T, p)
                   - 3 * log_growth(T, p))


def search_max(function, p):
    found = minimize_scalar(lambda T: -function(T, p), method="bounded",
                            bounds=(p["T0"] + 5, p["Tm"] - 0.1),
                            options={"xatol": 1e-7})
    return found.x


def critical_number(T, p):
    radius = 2 * p["gamma"] / driving(T, p)
    return 4 * PI * radius**3 / (3 * p["v"])


def cluster_kinetics(T, p, size_factor):
    """Steady flux (1/(m^3 s)) and time lag (s) from the master equation.
    Clusters gain and lose single atoms; rates obey detailed balance."""
    top = int(np.ceil(size_factor * critical_number(T, p)))
    n = np.arange(1, top + 1, dtype=float)
    shape = (36 * PI)**(1 / 3)
    work = (shape * n**(2 / 3) * p["gamma"] * p["v"]**(2 / 3)
            - n * driving(T, p) * p["v"]) / (KB * T)
    gain = shape * n**(2 / 3)                      # in units of attachment rate
    loss = np.zeros(top)
    loss[1:] = gain[:-1] * np.exp(np.diff(work))
    size = top - 2                                 # unknowns n = 2 ... top-1
    band = np.zeros((3, size))
    band[1] = gain[1:-1] + loss[1:-1]
    band[0, 1:] = -loss[2:-1]
    band[2, :-1] = -gain[1:-2]
    source = np.zeros(size)
    source[0] = gain[0] * np.exp(-work[0])
    steady = solve_banded((1, 1), band, source)
    missing = solve_banded((1, 1), band, steady)
    flux = gain[-2] * steady[-1]
    lag = gain[-2] * missing[-1] / flux
    attach = np.exp(log_attach(T, p))
    return flux * attach / p["v"], lag / attach


# ---- barrier: direct maximization of the work of forming a sphere
T_test = 620.0
dg = driving(T_test, BASE)
sphere = minimize_scalar(
    lambda r: -(4 * PI * r**2 * BASE["gamma"] * 1e-18
                - 4 * PI * r**3 * dg * 1e-27 / 3) / (KB * T_test),
    bounds=(0.01, 3.0), method="bounded", options={"xatol": 1e-9})
assert abs(-sphere.fun / barrier_kt(T_test, BASE) - 1) < 1e-8
lowest = minimize_scalar(lambda T: barrier_kt(T, BASE), bounds=(50, 800),
                         method="bounded", options={"xatol": 1e-7})
assert abs(lowest.x - BASE["Tm"] / 3) < 0.01

# ---- nucleation rate: cluster master equation against the closed formula
rate_checks = []
for T in (550.0, 620.0, 700.0):
    flux, _ = cluster_kinetics(T, BASE, 6)
    ratio = flux / np.exp(log_nucleation(T, BASE))
    correction = 1 + 5 / (36 * barrier_kt(T, BASE))
    assert abs(ratio - 1) < 0.03
    assert abs(ratio * correction - 1) < 0.005     # next order in kT/W*
    rate_checks.append((T, ratio, 1 / correction))

# ---- peaks and nose: direct search against the reduced balance equations
h = BASE["H"] * BASE["v"] / (KB * BASE["Tm"])
B = 16 * PI * BASE["gamma"]**3 / (3 * BASE["H"]**2 * KB * BASE["Tm"])
A = BASE["C"] / BASE["Tm"]
x0 = BASE["T0"] / BASE["Tm"]


def kinetic(x):
    return 1 + A * x / (x - x0)**2


def thermo(x, h_value):
    return h_value / x / np.expm1(h_value * (1 / x - 1))


def barrier_slope(x):
    return B * (3 * x - 1) / (x * (1 - x)**3)


bracket = (x0 + 0.01, 0.9999)
x_growth = brentq(lambda x: kinetic(x) - thermo(x, h), *bracket)
x_nucl = brentq(lambda x: kinetic(x) - 0.5 - barrier_slope(x), *bracket)
x_nose = brentq(lambda x: 4 * kinetic(x) - 0.5 - barrier_slope(x)
                - 3 * thermo(x, h), *bracket)
T_growth, T_nucl, T_nose = (BASE["Tm"] * x for x in (x_growth, x_nucl, x_nose))
assert abs(search_max(log_growth, BASE) - T_growth) < 0.01
assert abs(search_max(log_nucleation, BASE) - T_nucl) < 0.01
assert abs(search_max(lambda T, p: -log_half_time(T, p), BASE) - T_nose) < 0.01
assert T_nucl < T_nose < T_growth


# ---- threshold for the order of the peaks
def threshold(x, h_value):
    return (thermo(x, h_value) - 0.5) * (1 - x) / (3 * x - 1)


w_threshold = threshold(x_growth, h)
w_bound = (1 + x_growth) / (2 * (3 * x_growth - 1))
gamma_c = BASE["gamma"] * (w_threshold / barrier_kt(T_growth, BASE))**(1 / 3)
below = dict(BASE, gamma=0.9 * gamma_c)
above = dict(BASE, gamma=1.1 * gamma_c)
T_nucl_below = search_max(log_nucleation, below)
T_nucl_above = search_max(log_nucleation, above)
assert T_nucl_below > T_growth + 0.5
assert T_nucl_above < T_growth - 0.5

rng = np.random.default_rng(7)
normal = reverse = 0
for _ in range(400):
    p = dict(BASE, H=rng.uniform(2e8, 1.6e9), C=rng.uniform(300, 8000),
             T0=rng.uniform(0, 500), gamma=np.exp(rng.uniform(np.log(0.003),
                                                              np.log(0.1))))
    grid = np.linspace(p["T0"] + 2, p["Tm"] - 0.01, 20001)
    ln_u, ln_i = log_growth(grid, p), log_nucleation(grid, p)
    for curve in (ln_u, ln_i):                     # one single maximum each
        top = np.argmax(curve)
        assert np.all(np.diff(curve[:top + 1]) > -1e-9)
        assert np.all(np.diff(curve[top:]) < 1e-9)
    Tu, Tn = grid[np.argmax(ln_u)], grid[np.argmax(ln_i)]
    Tt = grid[np.argmax(ln_i + 3 * ln_u)]
    assert min(Tu, Tn) <= Tt <= max(Tu, Tn)
    if abs(Tu - Tn) < 0.2:                         # not resolved by the grid
        continue
    x = Tu / p["Tm"]
    assert x > 1 / 3
    w = barrier_kt(Tu, p)
    assert (Tn < Tu) == (w > threshold(x, p["H"] * p["v"] / (KB * p["Tm"])))
    if w > (1 + x) / (2 * (3 * x - 1)):
        assert Tn < Tu
    normal += Tn < Tu
    reverse += Tn > Tu
assert normal > 20 and reverse > 20

# ---- transformation law: simulation in a periodic unit box, unit time
speed = 0.1
density = 3 * LN2 / (PI * speed**3)                # formula predicts X = 1/2
fractions = []
for _ in range(40):
    count = rng.poisson(density)
    birth = np.sort(rng.random(count))
    place = rng.random((count, 3))
    alive = np.zeros(count, dtype=bool)
    for j in range(count):                         # no birth inside a crystal
        gap = place[:j][alive[:j]] - place[j]
        gap -= np.round(gap)
        reach = speed * (birth[j] - birth[:j][alive[:j]])
        alive[j] = not np.any(np.sum(gap**2, axis=1) < reach**2)
    probe = rng.random((1000, 3))
    gap = probe[:, None, :] - place[alive][None, :, :]
    gap -= np.round(gap)
    radius = speed * (1 - birth[alive])
    fractions.append(np.mean(np.any(np.sum(gap**2, axis=2) < radius**2, axis=1)))
simulated = np.mean(fractions)
assert abs(simulated - 0.5) < 0.02                 # sampling noise near 0.005

# ---- cooling at constant rate: double integral, then chain of moments
temps = np.linspace(BASE["T0"] + 5, BASE["Tm"] - 0.001, 40001)
u_grid = np.exp(log_growth(temps, BASE))
i_grid = np.exp(log_nucleation(temps, BASE))
path = cumulative_trapezoid(u_grid, temps, initial=0)
cool_rate = (4 * PI / 3 * trapezoid(i_grid * path**3, temps) / LN2)**0.25
clock = (BASE["Tm"] - temps[::-1]) / cool_rate
u_t, moment = u_grid[::-1], i_grid[::-1]
moment = cumulative_trapezoid(moment, clock, initial=0)
for order in (1, 2, 3):
    moment = cumulative_trapezoid(order * u_t * moment, clock, initial=0)
cooled_fraction = 1 - np.exp(-4 * PI / 3 * moment[-1])
assert abs(cooled_fraction - 0.5) < 1e-4
t_nose = np.exp(log_half_time(T_nose, BASE))
nose_rate = (BASE["Tm"] - T_nose) / t_nose
assert nose_rate > cool_rate

# ---- is steady nucleation a fair assumption at the nose?
_, lag_nose = cluster_kinetics(T_nose, BASE, 2)
assert lag_nose < 0.25 * t_nose

# ---- printed numbers
print("INPUT Tm = %.0f K, H = %.1e J/m^3, v = %.3f nm^3, gamma = %.3f J/m^2"
      % (BASE["Tm"], BASE["H"], BASE["v"] * 1e27, BASE["gamma"]))
print("INPUT eta0 = %.1e Pa s, C = %.0f K, T0 = %.0f K"
      % (BASE["eta0"], BASE["C"], BASE["T0"]))
print("atomic length a = %.4f nm" % (BASE["v"]**(1 / 3) * 1e9))
print("reduced: h = %.4f, B = %.4f, A = %.4f, x0 = %.4f" % (h, B, A, x0))
print("nucleation peak: x = %.4f, T = %.1f K" % (x_nucl, T_nucl))
print("TTT nose:        x = %.4f, T = %.1f K" % (x_nose, T_nose))
print("growth peak:     x = %.4f, T = %.1f K" % (x_growth, T_growth))
print("at nose: K = %.3f, s = %.3f, Q = %.3f"
      % (kinetic(x_nose), thermo(x_nose, h), barrier_slope(x_nose)))
print("at nose: dG = %.3e J/m^3, r* = %.3f nm"
      % (driving(T_nose, BASE), 2e9 * BASE["gamma"] / driving(T_nose, BASE)))
print("nose time for X = 1/2: %.3e s = %.1f ns" % (t_nose, t_nose * 1e9))
print("growth distance u t at nose = %.2f nm"
      % (np.exp(log_growth(T_nose, BASE)) * t_nose * 1e9))
print("TABLE T(K) eta(Pa s) W*/kT n* I(1/m^3 s) u(m/s) t_half(s) lag/t_half")
for T in (450.0, 500.0, T_nucl, T_nose, 700.0, 750.0, T_growth):
    t_half = np.exp(log_half_time(T, BASE))
    _, lag = cluster_kinetics(T, BASE, 2)
    print("%.1f %.3e %.2f %.1f %.3e %.3e %.3e %.2e"
          % (T, viscosity(T, BASE), barrier_kt(T, BASE),
             critical_number(T, BASE), np.exp(log_nucleation(T, BASE)),
             np.exp(log_growth(T, BASE)), t_half, lag / t_half))
print("time lag to reach 2 n* at nose = %.2f ns" % (lag_nose * 1e9))
for T, ratio, expected in rate_checks:
    print("T = %.0f K: master equation / formula = %.4f, expected %.4f"
          % (T, ratio, expected))
print("order threshold of W*/kT at growth peak = %.4f" % w_threshold)
print("simple sufficient bound for W*/kT = %.4f" % w_bound)
print("gamma at threshold = %.5f J/m^2" % gamma_c)
print("nucleation peak at 0.9 gamma_c = %.1f K, at 1.1 gamma_c = %.1f K"
      % (T_nucl_below, T_nucl_above))
print("random materials: normal order %d, reversed order %d" % (normal, reverse))
print("simulated fraction where the law gives 0.5: %.4f" % simulated)
print("cooling rate leaving X = 1/2: %.3e K/s" % cool_rate)
print("nose estimate of that rate:   %.3e K/s" % nose_rate)
print("nose estimate / integral = %.2f" % (nose_rate / cool_rate))
print("all assertions hold")
```

Printed output:

```
INPUT Tm = 900 K, H = 6.0e+08 J/m^3, v = 0.030 nm^3, gamma = 0.070 J/m^2
INPUT eta0 = 1.0e-04 Pa s, C = 2000 K, T0 = 350 K
atomic length a = 0.3107 nm
reduced: h = 1.4486, B = 1.2847, A = 2.2222, x0 = 0.3889
nucleation peak: x = 0.6075, T = 546.7 K
TTT nose:        x = 0.6877, T = 618.9 K
growth peak:     x = 0.8952, T = 805.7 K
at nose: K = 18.118, s = 2.263, Q = 65.183
at nose: dG = 1.874e+08 J/m^3, r* = 0.747 nm
nose time for X = 1/2: 9.110e-07 s = 911.0 ns
growth distance u t at nose = 24.28 nm
TABLE T(K) eta(Pa s) W*/kT n* I(1/m^3 s) u(m/s) t_half(s) lag/t_half
450.0 4.852e+04 10.28 14.2 1.083e+27 1.077e-07 2.645e-02 1.98e-01
500.0 6.174e+01 11.71 20.2 2.148e+29 8.431e-05 4.762e-05 1.90e-01
546.7 2.603e+00 13.73 29.3 7.079e+29 1.937e-03 3.368e-06 1.56e-01
618.9 1.699e-01 19.15 58.2 5.078e+28 2.665e-02 9.110e-07 6.87e-02
700.0 3.032e-02 33.45 161.6 1.869e+23 1.187e-01 6.782e-06 3.92e-03
750.0 1.484e-02 55.50 383.1 1.047e+14 1.929e-01 9.689e-04 2.74e-05
805.7 8.054e-03 130.76 1542.8 4.130e-19 2.367e-01 1.049e+05 4.21e-13
time lag to reach 2 n* at nose = 62.54 ns
T = 550 K: master equation / formula = 0.9892, expected 0.9901
T = 620 K: master equation / formula = 0.9924, expected 0.9928
T = 700 K: master equation / formula = 0.9957, expected 0.9959
order threshold of W*/kT at growth peak = 0.5133
simple sufficient bound for W*/kT = 0.5621
gamma at threshold = 0.01104 J/m^2
nucleation peak at 0.9 gamma_c = 814.3 K, at 1.1 gamma_c = 797.4 K
random materials: normal order 245, reversed order 155
simulated fraction where the law gives 0.5: 0.5054
cooling rate leaving X = 1/2: 5.592e+07 K/s
nose estimate of that rate:   3.086e+08 K/s
nose estimate / integral = 5.52
all assertions hold
```
